**Avalanche multiplication with equal and with electron-only ionization**

For a uniform layer of thickness \(d\), electron ionization coefficient \(\alpha\) and \(a=\alpha d\), the steady multiplication is \(M=1/(1-a)\) for equal electron and hole coefficients with \(a<1\), and \(M=\exp(a)\) when electrons alone ionize. The program asserts both laws, and the general law for a hole-to-electron coefficient ratio \(k\), against a discretized kernel that maps parent pairs to offspring pairs. It also asserts the generation sizes, and that the kernel's spectral radius is one at the predicted threshold. A time-stepped transport simulation gives \(M=4.960\) against 5.000 for equal coefficients at \(a=0.8\), and 19.862 against 20.086 for electrons alone at \(a=3\), within the asserted 2%. At \(a=1.2\) with equal coefficients the simulated current grows at 0.5688 per transit time, against 0.5789 from the derived formula, within the asserted 3%. For a 1000 nm film with rough silica-like parameters, the equal-coefficient threshold lies at 14.03 MV/cm, above the rough breakdown field of real silica films. Further assertions cover the tunnelling exponent, the cathode field rise from trapped holes and the dead-space equation. The output shows that trapped holes could raise the cathode field by 1% in about 0.2 ms at 10 MV/cm, if all of them stay where they are created.

## Numerical verification

```python
# Result under test: steady avalanche multiplication M in a uniform layer.
#   equal electron and hole coefficients: M = 1/(1-a), valid for a < 1
#   electrons alone ionize:               M = exp(a), finite for finite a
# a = alpha*d, alpha = pairs per unit path of an electron, d = thickness,
# k = hole coefficient / electron coefficient. Electrons enter at x = 0.
# Lengths are scaled by d and times by the transit time d/v in the tests.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq


def multiplication(a, k):
    if k == 1:
        return 1 / (1 - a)
    return (1 - k) / (np.exp(-(1 - k) * a) - k)


def threshold(k):
    return 1.0 if k == 1 else np.log(1 / k) / (1 - k)


def offspring_kernel(a, k, cells=400):
    """Mean pairs made in cell i by the carriers of a pair born in cell j."""
    ones = np.ones((cells, cells))
    downstream = np.tril(ones, -1) + 0.5 * np.eye(cells)
    upstream = np.triu(ones, 1) + 0.5 * np.eye(cells)
    return a * (downstream + k * upstream) / cells


def kernel_multiplication(a, k, cells=400):
    first = np.full(cells, a / cells)
    kernel = offspring_kernel(a, k, cells)
    return 1 + np.linalg.solve(np.eye(cells) - kernel, first).sum()


def generation_sizes(a, k, count=3, cells=400):
    pairs = np.full(cells, a / cells)
    kernel = offspring_kernel(a, k, cells)
    sizes = []
    for _ in range(count):
        sizes.append(pairs.sum())
        pairs = kernel @ pairs
    return np.array(sizes)


def spectral_radius(a, k):
    return np.abs(np.linalg.eigvals(offspring_kernel(a, k))).max()


def simulate(a, k, transits=20, cells=400):
    """Electron current at the anode after switching on unit injection."""
    electrons, holes = np.zeros(cells), np.zeros(cells)
    history = np.empty(transits * cells)
    for step in range(history.size):
        electrons = np.concatenate(([1.0], electrons[:-1]))
        holes = np.concatenate((holes[1:], [0.0]))
        created = a * (electrons + k * holes) / cells
        electrons = electrons + created
        holes = holes + created
        history[step] = electrons[-1]
    return history


def growth_rate(a):
    """Growth rate times d/v for equal coefficients and speeds, a > 1."""
    q = brentq(lambda z: np.sin(z) / z - 1 / a, 1e-8, np.pi)
    return a * (1 - np.cos(q))


# Multiplication from the offspring kernel; grid error is second order.
for a, k in [(0.5, 1), (0.9, 1), (1.0, 0), (3.0, 0), (2.0, 0.1)]:
    assert abs(kernel_multiplication(a, k) / multiplication(a, k) - 1) < 1e-3
assert abs(multiplication(0.7, 1 - 1e-6) * (1 - 0.7) - 1) < 1e-5

# Thresholds: each generation just replaces itself.
for k in (1, 0.1, 0.01):
    assert abs(spectral_radius(threshold(k), k) - 1) < 2e-3
assert spectral_radius(3.0, 0) < 0.01

# Generation sizes: geometric against exponential series.
a = 0.8
assert np.allclose(generation_sizes(a, 1), [a, a**2, a**3], rtol=1e-4)
assert np.allclose(generation_sizes(a, 0), [a, a**2 / 2, a**3 / 6], rtol=1e-4)
small = 1e-3
gap = kernel_multiplication(small, 1) - kernel_multiplication(small, 0)
assert abs(gap / (small**2 / 2) - 1) < 5e-3

# Time-dependent transport; first-order steps leave errors near one percent.
sim_equal = simulate(0.8, 1)[-1]
sim_electron = simulate(3.0, 0)[-1]
assert abs(sim_equal / multiplication(0.8, 1) - 1) < 0.02
assert abs(sim_electron / np.exp(3.0) - 1) < 0.02
runaway = simulate(1.2, 1)
sim_rate = np.log(runaway[-1] / runaway[-401])
assert abs(sim_rate / growth_rate(1.2) - 1) < 0.03
assert abs(growth_rate(1.001) / 0.003 - 1) < 0.01

# Worked film: rough, rounded silica-like parameters.
thickness_nm = 1000.0
thickness_cm = thickness_nm * 1e-7
alpha0, field0 = 3e6, 80.0       # 1/cm, MV/cm
gap_ev, barrier_ev, mass_ratio = 9.0, 3.1, 0.42
permittivity = 3.9 * const.epsilon_0
heat_conductivity = 1.4          # W/(m K)


def alpha_cm(field):
    return alpha0 * np.exp(-field0 / field)


def threshold_field(k):
    return field0 / np.log(alpha0 * thickness_cm / threshold(k))


assert abs(spectral_radius(alpha_cm(threshold_field(0.1)) * thickness_cm,
                           0.1) - 1) < 2e-3

charge = const.e
barrier = barrier_ev * charge
mass = mass_ratio * const.m_e
tunnel_slope = 4 * np.sqrt(2 * mass) * barrier**1.5 / (3 * const.hbar * charge)


def injected_current(field):
    """Fowler-Nordheim current density in A/m2, field in MV/cm."""
    f = field * 1e8
    prefactor = charge**3 / (8 * np.pi * const.h * barrier * mass_ratio)
    return prefactor * f**2 * np.exp(-tunnel_slope / f)


# Tunnelling exponent from the integral over the triangular barrier. The
# integrand is dimensionless, so the quadrature error limit is meaningful.
width = barrier / (charge * 1e9)
decay_at_entry = np.sqrt(2 * mass * barrier) / const.hbar
barrier_shape = quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
wkb = 2 * width * decay_at_entry * barrier_shape
assert abs(wkb / (tunnel_slope / 1e9) - 1) < 1e-6


def cathode_weight(a):
    return np.expm1(a) / a - 1


# Cathode field rise by integrating Poisson's equation at fixed voltage.
x = np.linspace(0, 1, 4001)
for a in (0.1, 1.0):
    field_drop = cumulative_trapezoid(a * np.exp(a * x), x, initial=0)
    assert abs(trapezoid(field_drop, x) / cathode_weight(a) - 1) < 1e-5


def dead_space_multiplication(a, dead, steps=2000):
    """Electrons alone; each starts cold and must first travel dead*d."""
    lag, h = int(round(dead * steps)), 1 / steps
    mean = np.ones(steps + 1)
    for i in range(lag, steps):
        source = a * h * (mean[i - lag] + mean[i + 1 - lag])
        mean[i + 1] = (mean[i] * (1 - a * h / 2) + source) / (1 + a * h / 2)
    return mean[-1]


assert abs(dead_space_multiplication(0.5, 1 / 2000) / np.exp(0.5) - 1) < 1e-3
assert abs(dead_space_multiplication(0.5, 0.6) - (2 - np.exp(-0.2))) < 1e-6

print(f"film thickness = {thickness_nm:.0f} nm")
print(f"alpha0 = {alpha0:.1e} /cm, F0 = {field0:.0f} MV/cm")
print("field MV/cm | alpha /cm | a | M equal | M electron-only")
for field in (10.0, 12.0, 13.0, 13.9):
    al = alpha_cm(field)
    a = al * thickness_cm
    print(f"{field:.1f} | {al:.1f} | {a:.4f} | "
          f"{multiplication(a, 1):.4f} | {np.exp(a):.4f}")
a13 = alpha_cm(13.0) * thickness_cm
for k, name in ((1, "equal"), (0, "electron-only")):
    g = generation_sizes(a13, k)
    print(f"13 MV/cm, {name}, pairs in generations 1-3: "
          f"{g[0]:.4f}, {g[1]:.4f}, {g[2]:.4f}")
print("k | threshold a | threshold field MV/cm")
for k in (1, 0.1, 0.01, 1e-4):
    print(f"{k:g} | {threshold(k):.4f} | {threshold_field(k):.2f}")
print(f"simulated M, equal, a=0.8: {sim_equal:.3f}; "
      f"formula {multiplication(0.8, 1):.3f}")
print(f"simulated M, electron-only, a=3: {sim_electron:.3f}; "
      f"formula {np.exp(3.0):.3f}")
print(f"steady formula, equal, a=1.2: {multiplication(1.2, 1):.3f}")
print(f"growth rate per transit time, a=1.2: simulated {sim_rate:.4f}, "
      f"formula {growth_rate(1.2):.4f}")

a10 = alpha_cm(10.0) * thickness_cm
dead_nm = gap_ev / 10.0 * 10.0   # eV over MV/cm, times 10, gives nm
print(f"gap energy = {gap_ev:.1f} eV")
print(f"voltage at 10 MV/cm = {10.0 * thickness_nm / 10:.0f} V")
for factor in (1, 3):
    m_dead = dead_space_multiplication(a10, factor * dead_nm / thickness_nm)
    print(f"10 MV/cm, dead space {factor * dead_nm:.0f} nm: "
          f"M electron-only = {m_dead:.4f}")
print(f"barrier = {barrier_ev:.1f} eV, tunnelling mass = {mass_ratio:.2f} m_e")
print(f"relative permittivity = {permittivity / const.epsilon_0:.1f}")
print(f"heat conductivity = {heat_conductivity:.1f} W/(m K)")
print("field MV/cm | J0 A/cm2 | time to 1% rise s | gain of J0 | heating K")
for field in (10.0, 13.0, threshold_field(1)):
    a = alpha_cm(field) * thickness_cm
    j0 = injected_current(field)
    rise_time = 0.01 * field * 1e8 * permittivity / (j0 * cathode_weight(a))
    gain = injected_current(1.01 * field) / j0
    heating = (j0 * np.exp(a) * field * 1e8 * (thickness_nm * 1e-9)**2
               / (2 * heat_conductivity))
    print(f"{field:.2f} | {j0 * 1e-4:.2e} | {rise_time:.2e} | "
          f"{gain:.3f} | {heating:.2e}")
print(f"a at a use field of 1 MV/cm = {alpha_cm(1.0) * thickness_cm:.1e}")
print("OK")
```

Output:

```
film thickness = 1000 nm
alpha0 = 3.0e+06 /cm, F0 = 80 MV/cm
field MV/cm | alpha /cm | a | M equal | M electron-only
10.0 | 1006.4 | 0.1006 | 1.1119 | 1.1059
12.0 | 3817.9 | 0.3818 | 1.6176 | 1.4649
13.0 | 6375.9 | 0.6376 | 2.7593 | 1.8919
13.9 | 9497.0 | 0.9497 | 19.8792 | 2.5849
13 MV/cm, equal, pairs in generations 1-3: 0.6376, 0.4065, 0.2592
13 MV/cm, electron-only, pairs in generations 1-3: 0.6376, 0.2033, 0.0432
k | threshold a | threshold field MV/cm
1 | 1.0000 | 14.03
0.1 | 2.5584 | 16.79
0.01 | 4.6517 | 19.20
0.0001 | 9.2113 | 22.97
simulated M, equal, a=0.8: 4.960; formula 5.000
simulated M, electron-only, a=3: 19.862; formula 20.086
steady formula, equal, a=1.2: -5.000
growth rate per transit time, a=1.2: simulated 0.5688, formula 0.5789
gap energy = 9.0 eV
voltage at 10 MV/cm = 1000 V
10 MV/cm, dead space 9 nm: M electron-only = 1.1047
10 MV/cm, dead space 27 nm: M electron-only = 1.1023
barrier = 3.1 eV, tunnelling mass = 0.42 m_e
relative permittivity = 3.9
heat conductivity = 1.4 W/(m K)
field MV/cm | J0 A/cm2 | time to 1% rise s | gain of J0 | heating K
10.00 | 3.80e-03 | 1.75e-04 | 1.296 | 1.50e-02
13.00 | 1.69e+00 | 6.64e-08 | 1.226 | 1.49e+01
14.03 | 7.68e+00 | 8.78e-09 | 1.210 | 1.05e+02
a at a use field of 1 MV/cm = 5.4e-33
OK
```
